# Why a One-Nanosecond Si-H Stretch Can Stay Coherent for Two: a numerical check

```python
"""
Result under test: a Si-H stretch whose excited population decays as exp(-t/T1)
at zero temperature, without pure dephasing, has a 0-1 coherence that decays
as exp(-t/(2*T1)). Thus T1 = 1 ns gives T2 = 2 ns.
With pure dephasing: 1/T2 = 1/(2*T1) + Gamma_phi.

Symbols: gamma = 1/T1, population decay rate; T2 = inverse of the
long-time decay rate of |rho10|, which is its 1/e time only if the decay is
exponential from the start;
kappa = energy damping rate of a low-frequency mode; delta = angular shift
of the stretch per quantum in that mode; n = thermal occupation.
Times are in ns and rates in 1/ns unless a printed label says otherwise.
Above 0 K, the single lifetime T1 assumes that the bend and phonon occupations
are refreshed much faster than the stretch decays.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.linalg import expm
from scipy.optimize import brentq

# Example inputs: rough typical bond values and round model parameters
T1_cold = 1.0
stretch_cm, bend_cm = 2100.0, 630.0
phonon_cm = stretch_cm - 3 * bend_cm
mode_lifetime_ps = 1.0
shift_cm = 1.0
spread_fwhm_cm = 10.0

gamma_cold = 1 / T1_cold
rad_per_cm = 2 * np.pi * const.c * 100 * 1e-9
kelvin_per_cm = const.h * const.c * 100 / const.k
kappa = 1000 / mode_lifetime_ps
delta = shift_cm * rad_per_cm


def occupation(wavenumber, temperature):
    if temperature == 0:
        return 0.0
    return 1 / np.expm1(kelvin_per_cm * wavenumber / temperature)


def dephasing_rate(n, shift=delta, damping=kappa):
    x = shift / damping
    root = np.sqrt((1 + 1j * x) ** 2 + 4j * x * n)
    return damping * (root.real - 1) / 2


def relaxation_rate(temperature):
    nb = occupation(bend_cm, temperature)
    n_ph = occupation(phonon_cm, temperature)
    return gamma_cold * (1 + nb) ** 3 * (1 + n_ph)


def liouvillian(hamiltonian, jumps):
    """Master-equation generator for row-major flattened density matrices."""
    one = np.eye(len(hamiltonian))
    gen = -1j * (np.kron(hamiltonian, one) - np.kron(one, hamiltonian.T))
    for jump in jumps:
        loss = jump.conj().T @ jump
        gen = gen + np.kron(jump, jump.conj())
        gen = gen - 0.5 * (np.kron(loss, one) + np.kron(one, loss.T))
    return gen


# Test 1: Schroedinger equation with a discretized continuum
n_bath, bandwidth = 1201, 400.0
bath_energy = np.linspace(-bandwidth / 2, bandwidth / 2, n_bath)
spacing = bath_energy[1] - bath_energy[0]
coupling = np.sqrt(gamma_cold * spacing / (2 * np.pi))
H = np.diag(np.concatenate(([0.0], bath_energy)))
H[0, 1:] = H[1:, 0] = coupling
energies, vectors = np.linalg.eigh(H)
times = np.linspace(0, 16, 3201)
survival = np.exp(-1j * np.outer(times, energies)) @ vectors[0] ** 2
# Equal initial superposition; level 0 with an empty bath is stationary
population = 0.5 * abs(survival) ** 2
coherence = 0.5 * abs(survival)
i1, i2, i4 = [int(np.argmin(abs(times - t))) for t in (1, 2, 4)]
pop_rate = np.log(population[i1] / population[i4]) / 3
coh_rate = np.log(coherence[i1] / coherence[i4]) / 3
assert abs(pop_rate - gamma_cold) < 0.01
assert abs(coh_rate - gamma_cold / 2) < 0.005
for i in (i1, i2):
    assert abs(population[i] - 0.5 * np.exp(-times[i] / T1_cold)) < 0.003
    assert abs(coherence[i] - 0.5 * np.exp(-times[i] / (2 * T1_cold))) < 0.003

# Test 2: half height of the computed spectrum lies at offset 1/(2*T1)
peak = trapezoid(survival, times).real
offset = gamma_cold / 2
side = trapezoid(survival * np.exp(1j * offset * times), times).real
assert abs(side / peak - 0.5) < 0.005


# Test 3: at 0 K, a coherence outliving 2*T1 would break positivity
def smallest_eigenvalue(t, T2):
    p = 0.5 * np.exp(-t / T1_cold)
    q = 0.5 * np.exp(-t / T2)
    return np.linalg.eigvalsh([[1 - p, q], [q, p]])[0]


assert min(smallest_eigenvalue(t, 2 * T1_cold)
           for t in np.linspace(0, 12, 121)) > -1e-12
assert smallest_eigenvalue(12, 2.2 * T1_cold) < -1e-7


# Test 4: full master equation, stretch plus damped thermal low mode
def joint_rates(temperature, levels):
    n = occupation(phonon_cm, temperature)
    gamma = relaxation_rate(temperature)
    b = np.diag(np.sqrt(np.arange(1, levels)), 1)
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    excited = np.diag([0.0, 1.0])
    one_mode = np.eye(levels)
    ham = delta * np.kron(excited, b.T @ b)
    jumps = [np.sqrt(gamma) * np.kron(lower, one_mode),
             np.sqrt(kappa * (n + 1)) * np.kron(np.eye(2), b)]
    if n > 0:
        jumps.append(np.sqrt(kappa * n) * np.kron(np.eye(2), b.T))
    weights = (n / (n + 1)) ** np.arange(levels)
    weights /= weights.sum()
    rho = np.kron(np.full((2, 2), 0.5), np.diag(weights)).astype(complex)
    step = 0.02
    propagator = expm(liouvillian(ham, jumps) * step)
    state, record = rho.ravel(), []
    for _ in range(2):
        state = propagator @ state
        block = state.reshape(2, levels, 2, levels)
        reduced = np.einsum('imjm->ij', block)
        record.append((reduced[1, 1].real, abs(reduced[1, 0])))
    return [np.log(record[0][k] / record[1][k]) / step for k in (0, 1)]


joint = {}
for temperature, levels in ((0, 4), (77, 6), (300, 12)):
    joint[temperature] = joint_rates(temperature, levels)
    gamma_T = relaxation_rate(temperature)
    predicted = gamma_T / 2 + dephasing_rate(
        occupation(phonon_cm, temperature))
    assert abs(joint[temperature][0] / gamma_T - 1) < 1e-5
    # Truncation of the low mode limits the hot case
    assert abs(joint[temperature][1] / predicted - 1) < 0.005

# Test 5: weak-coupling limit of the dephasing formula
n_test, weak_shift = 0.6, 0.01
assert abs(dephasing_rate(n_test, weak_shift, 1.0)
           / (weak_shift ** 2 * n_test * (n_test + 1)) - 1) < 0.01

# Test 6: thermal factors from explicit sums over bend and phonon levels
m = np.arange(400)


def thermal_weights(wavenumber):
    w = np.exp(-kelvin_per_cm * wavenumber * m / 300)
    return w / w.sum()


wb, wp = thermal_weights(bend_cm), thermal_weights(phonon_cm)
down = (wb @ ((m + 1) * (m + 2) * (m + 3)) / 6) * (wp @ (m + 1))
up = (wb @ (m * (m - 1) * (m - 2)) / 6) * (wp @ m)
boltzmann = np.exp(-kelvin_per_cm * stretch_cm / 300)
assert abs(down * gamma_cold / relaxation_rate(300) - 1) < 1e-9
assert abs(up / down / boltzmann - 1) < 1e-8

# Test 7: static spread and ideal echo, averaged over master equations
nodes, node_weights = np.polynomial.hermite_e.hermegauss(40)
node_weights = node_weights / node_weights.sum()
test_sigma, test_time = 1.5, 1.5
free_signal = echo_signal = 0
flip = np.array([[0.0, 1.0], [1.0, 0.0]])
decay_jump = np.sqrt(gamma_cold) * np.array([[0.0, 1.0], [0.0, 0.0]])
for node, weight in zip(nodes, node_weights):
    ham = np.diag([0.0, test_sigma * node])
    half = expm(liouvillian(ham, [decay_jump]) * test_time / 2)
    middle = half @ np.full(4, 0.5)
    free_signal += weight * (half @ middle)[2]
    flipped = flip @ middle.reshape(2, 2) @ flip
    echo_signal += weight * (half @ flipped.ravel())[2]
relax_only = 0.5 * np.exp(-gamma_cold * test_time / 2)
gauss = np.exp(-(test_sigma * test_time) ** 2 / 2)
assert abs(free_signal - relax_only * gauss) < 1e-8
assert abs(echo_signal - relax_only) < 1e-8


# Sizes for the worked example
def crossing(fraction):
    """Temperature where dephasing is this fraction of the relaxation part."""
    return brentq(lambda T: dephasing_rate(occupation(phonon_cm, T))
                  - fraction * relaxation_rate(T) / 2, 20, 200)


sigma = spread_fwhm_cm * rad_per_cm / (2 * np.sqrt(2 * np.log(2)))
ensemble_time = brentq(lambda t: gamma_cold * t / 2
                       + (sigma * t) ** 2 / 2 - 1, 0, 2 * T1_cold)
stretch_angular = stretch_cm * rad_per_cm

print(f"Input cold population lifetime T1: {T1_cold:.2f} ns")
print(f"Input stretch wavenumber: {stretch_cm:.0f} cm^-1")
print(f"Input bend wavenumber: {bend_cm:.0f} cm^-1")
print(f"Phonon and dephasing-mode wavenumber: {phonon_cm:.0f} cm^-1")
print(f"Input dephasing-mode lifetime: {mode_lifetime_ps:.1f} ps")
print(f"Input stretch shift per mode quantum: {shift_cm:.1f} cm^-1")
print(f"Input static spread, full width: {spread_fwhm_cm:.0f} cm^-1")
print(f"Angular frequency per cm^-1: {rad_per_cm:.2f} rad/ns")
print(f"Ratio gamma / stretch angular frequency: "
      f"{gamma_cold / stretch_angular:.2e}")
print(f"Continuum model, population rate: {pop_rate:.3f} 1/ns")
print(f"Continuum model, coherence rate: {coh_rate:.3f} 1/ns")
print(f"Continuum model, T2: {1 / coh_rate:.2f} ns")
for t, i in ((1, i1), (2, i2)):
    print(f"Formula at {t} ns, excited population: "
          f"{0.5 * np.exp(-t / T1_cold):.3f}")
    print(f"Formula at {t} ns, coherence magnitude: "
          f"{0.5 * np.exp(-t / (2 * T1_cold)):.3f}")
    print(f"Continuum model at {t} ns, population: {population[i]:.3f}")
    print(f"Continuum model at {t} ns, coherence: {coherence[i]:.3f}")
print(f"Spectrum at offset 1/(2 T1), relative to peak: {side / peak:.3f}")
print(f"Cold linewidth, full width: {gamma_cold / rad_per_cm:.5f} cm^-1")
print(f"Master equation at 0 K, T2: {1 / joint[0][1]:.3f} ns")
for T in (77, 300):
    n_T = occupation(phonon_cm, T)
    phi_T = dephasing_rate(n_T)
    rate_T = relaxation_rate(T) / 2 + phi_T
    print(f"{T} K, low-mode occupation: {n_T:.4f}")
    print(f"{T} K, T1: {1 / relaxation_rate(T):.3f} ns")
    print(f"{T} K, pure dephasing rate: {phi_T:.3f} 1/ns")
    print(f"{T} K, weak-coupling dephasing estimate: "
          f"{delta ** 2 * n_T * (n_T + 1) / kappa:.3f} 1/ns")
    print(f"{T} K, T2 from formula: {1 / rate_T:.4f} ns")
    print(f"{T} K, T2 from master equation: {1 / joint[T][1]:.4f} ns")
    print(f"{T} K, homogeneous full width: "
          f"{2 * rate_T / rad_per_cm:.4f} cm^-1")
    print(f"{T} K, false lifetime read from width: {1 / (2 * rate_T):.4f} ns")
print(f"300 K, bend occupation: {occupation(bend_cm, 300):.4f}")
print(f"300 K, upward/downward stretch rate: {up / down:.2e}")
print(f"Dephasing is 10% of relaxation part at: {crossing(0.1):.1f} K")
print(f"T2 equals T1 at: {crossing(1.0):.1f} K")
print(f"Ensemble 1/e time with static spread, 0 K: "
      f"{1000 * ensemble_time:.2f} ps")
print(f"Echo test, signal / relaxation-only value: "
      f"{abs(echo_signal) / relax_only:.4f}")
print(f"Echo test, free signal / relaxation-only value: "
      f"{abs(free_signal) / relax_only:.4f}")
print("OK")
```

Output:

```
Input cold population lifetime T1: 1.00 ns
Input stretch wavenumber: 2100 cm^-1
Input bend wavenumber: 630 cm^-1
Phonon and dephasing-mode wavenumber: 210 cm^-1
Input dephasing-mode lifetime: 1.0 ps
Input stretch shift per mode quantum: 1.0 cm^-1
Input static spread, full width: 10 cm^-1
Angular frequency per cm^-1: 188.37 rad/ns
Ratio gamma / stretch angular frequency: 2.53e-06
Continuum model, population rate: 1.002 1/ns
Continuum model, coherence rate: 0.501 1/ns
Continuum model, T2: 2.00 ns
Formula at 1 ns, excited population: 0.184
Formula at 1 ns, coherence magnitude: 0.303
Continuum model at 1 ns, population: 0.184
Continuum model at 1 ns, coherence: 0.304
Formula at 2 ns, excited population: 0.068
Formula at 2 ns, coherence magnitude: 0.184
Continuum model at 2 ns, population: 0.068
Continuum model at 2 ns, coherence: 0.184
Spectrum at offset 1/(2 T1), relative to peak: 0.501
Cold linewidth, full width: 0.00531 cm^-1
Master equation at 0 K, T2: 2.000 ns
77 K, low-mode occupation: 0.0202
77 K, T1: 0.980 ns
77 K, pure dephasing rate: 0.702 1/ns
77 K, weak-coupling dephasing estimate: 0.730 1/ns
77 K, T2 from formula: 0.8248 ns
77 K, T2 from master equation: 0.8248 ns
77 K, homogeneous full width: 0.0129 cm^-1
77 K, false lifetime read from width: 0.4124 ns
300 K, low-mode occupation: 0.5755
300 K, T1: 0.546 ns
300 K, pure dephasing rate: 27.285 1/ns
300 K, weak-coupling dephasing estimate: 32.167 1/ns
300 K, T2 from formula: 0.0355 ns
300 K, T2 from master equation: 0.0355 ns
300 K, homogeneous full width: 0.2994 cm^-1
300 K, false lifetime read from width: 0.0177 ns
300 K, bend occupation: 0.0512
300 K, upward/downward stretch rate: 4.23e-05
Dephasing is 10% of relaxation part at: 46.3 K
T2 equals T1 at: 71.3 K
Ensemble 1/e time with static spread, 0 K: 1.77 ps
Echo test, signal / relaxation-only value: 1.0000
Echo test, free signal / relaxation-only value: 0.0796
OK
```
